\section*{Why a DX centre in AlGaAs causes persistent photoconductivity}

\section*{The two configurations}

\textbf{Q.} I cool silicon-doped AlGaAs in the dark and it hardly conducts. A short exposure to infrared light makes it conduct, and it stays conducting long after the light is off. The donors want their electrons back. What stops them?

\textbf{A.} The donor has two lattice configurations, and the one that traps electrons strongly is not the one in which light leaves it. In the DX$^-$ state the donor holds two electrons and the local lattice is distorted. A neutral donor $d^0$ prefers the undistorted lattice. Recapture is
\begin{equation}
d^0+e^-\longrightarrow \mathrm{DX}^- ,
\end{equation}
and it requires the lattice to move first. We can find the cost from two energy curves.

Let $Q$ be one effective distortion coordinate, with $Q=0$ for the undistorted donor and $Q=1$ for relaxed DX$^-$. I assume harmonic curves of equal stiffness and measure energy from $d^0$ plus an electron at the band edge:
\begin{align}
U_{\rm free}(Q)&=E_RQ^2,\\
U_{\rm DX}(Q)&=E_R(Q-1)^2-E_0 .
\end{align}
Here $E_0>0$ is the binding energy of the captured electron after relaxation, and $E_R$ is the lattice relaxation energy. Subtracting the curves gives the localized level relative to the band edge:
\begin{equation}
U_{\rm DX}-U_{\rm free}=E_R(1-2Q)-E_0 .
\label{level}
\end{equation}
At $Q=0$ this is $E_R-E_0$. If $E_R>E_0$, the trap level lies above the band edge until the lattice distorts.

\textbf{Q.} How large is the resulting barrier?

\textbf{A.} The level meets the band edge where Eq.~(\ref{level}) vanishes:
\begin{equation}
Q_x=\frac{E_R-E_0}{2E_R}.
\end{equation}
The energy there, measured from the free minimum, is the capture barrier:
\begin{equation}
E_{\rm cap}=E_RQ_x^2=\frac{(E_R-E_0)^2}{4E_R}.
\label{cap}
\end{equation}
The DX minimum is lower by $E_0$, so the emission barrier is
\begin{equation}
E_{\rm em}=E_{\rm cap}+E_0
=\frac{E_R^2-2E_RE_0+E_0^2+4E_RE_0}{4E_R}
=\frac{(E_R+E_0)^2}{4E_R}.
\end{equation}

Take the rough values $E_0=0.10$ eV and $E_R=1.30$ eV. The undistorted trap level is then 1.20 eV above the band edge, $Q_x=0.46$, and
\begin{equation}
E_{\rm cap}=\frac{1.20^2}{4(1.30)}=0.277\ {\rm eV},\qquad
E_{\rm em}=0.377\ {\rm eV}.
\end{equation}
A numerical search along the lower coupled energy surface gives 0.2767 and 0.3767 eV. Both are about 0.2 meV below the crossing values, because the electronic coupling rounds off the crossing.

\textbf{Q.} Why can light empty the centre if the way back is blocked?

\textbf{A.} An optical transition is fast compared with lattice motion, so it starts and ends near $Q=1$. Its energy is
\begin{equation}
E_{\rm opt}=U_{\rm free}(1)-U_{\rm DX}(1)=E_R+E_0=1.40\ {\rm eV},
\end{equation}
or 886 nm. The photon supplies far more than $E_{\rm em}$. The neutral centre then relaxes towards $Q=0$ and gives 1.30 eV to phonons. It passes the crossing on the way; a centre that switches back there can absorb another photon.

At $Q=0$ the situation is reversed. A vertical transition into the trap would cost 1.20 eV, so the electron cannot return by emitting a photon from the undistorted configuration. In the dark it needs a lattice fluctuation or lattice tunnelling.

\section*{The capture rate}

\textbf{Q.} A classical barrier says nothing about tunnelling. Could the lattice tunnel through at low temperature?

\textbf{A.} It could, so the vibrations must be treated quantum mechanically. For weak electronic coupling $V$, the golden rule gives the capture rate per undistorted donor,
\begin{equation}
W=\frac{2\pi}{\hbar}V^2F,\qquad V^2=V_0^2n\Omega .
\label{rate}
\end{equation}
An electron spread over volume $\mathcal V$ couples to the site with squared matrix element $V_0^2\Omega/\mathcal V$, and there are $n\mathcal V$ electrons. This gives the factor $n\Omega$, where $\Omega$ is the primitive-cell volume. Spin and the number of distortion directions are absorbed into $V_0$. $F$ is the thermally averaged vibrational overlap per unit energy.

For one mode of frequency $\omega$, define $S=E_R/\hbar\omega$ and $p=E_0/\hbar\omega$. Apart from a common zero-point energy,
\begin{equation}
H_{\rm free}=\hbar\omega a^\dagger a,\qquad
H_{\rm DX}=\hbar\omega D a^\dagger aD^\dagger-E_0,
\end{equation}
where $D(\alpha)=e^{\alpha a^\dagger-\alpha^*a}$ and $D=D(\sqrt S)$ displaces the oscillator. Writing energy conservation as a time integral gives
\begin{equation}
F=\frac1{2\pi\hbar}\int_{-\infty}^{\infty}dt\,
e^{iE_0t/\hbar}
\left\langle e^{i\omega ta^\dagger a}De^{-i\omega ta^\dagger a}D^\dagger\right\rangle .
\end{equation}
The first three factors in the average form $D(\sqrt S e^{i\omega t})$, and $D^\dagger=D(-\sqrt S)$. Two rules are needed:
\begin{align}
D(\alpha)D(\beta)&=D(\alpha+\beta)e^{(\alpha\beta^*-\alpha^*\beta)/2},\\
\langle D(\gamma)\rangle&=e^{-|\gamma|^2(N+1/2)} .
\end{align}
The first follows from the constant commutator of the exponents. The second is the Gaussian average for a thermal oscillator, with $N=(e^{\hbar\omega/kT}-1)^{-1}$. Here the phase is $-iS\sin\omega t$ and $|\gamma|^2=2S(1-\cos\omega t)$. The average is therefore $e^{G(t)}$, with
\begin{align}
G&=-S(2N+1)(1-\cos\omega t)-iS\sin\omega t\nonumber\\
&=S\left[(N+1)(e^{-i\omega t}-1)+N(e^{i\omega t}-1)\right].
\label{G}
\end{align}

Expand both exponentials in $e^G$. A term with $k+p$ emitted and $k$ absorbed phonons releases $p\hbar\omega$ to the lattice. The total weight of such terms is
\begin{align}
P_p&=e^{-S(2N+1)}\sum_{k=0}^{\infty}
\frac{[S(N+1)]^{k+p}(SN)^k}{(k+p)!\,k!}\nonumber\\
&=e^{-S(2N+1)}\left(\frac{N+1}{N}\right)^{p/2}
I_p\!\left(2S\sqrt{N(N+1)}\right),
\end{align}
using the power series of the modified Bessel function $I_p$. Since $(N+1)/N=e^{\hbar\omega/kT}$, and the lines are spaced by $\hbar\omega$,
\begin{equation}
F=\frac{e^{-S(2N+1)+p\hbar\omega/(2kT)}}{\hbar\omega}
I_p\!\left(2S\sqrt{N(N+1)}\right).
\label{F}
\end{equation}
Dividing by the spacing replaces sharp lines by a smooth density, which real modes justify through their spread of frequencies. With a 5\% spread at 77 K, the calculated $\ln F$ changes by 0.005 at $p=10$ and by 0.003 halfway to the next line.

\textbf{Q.} Where is the thermal barrier in that formula?

\textbf{A.} It appears when $\hbar\omega\ll kT$. The integral is then controlled by complex times of order $\hbar/kT$, for which $\omega|t|$ is small. Expand Eq.~(\ref{G}) to second order and use $2N+1\simeq2kT/\hbar\omega$:
\begin{equation}
G\simeq-\frac{iE_Rt}{\hbar}-\frac{E_RkT\,t^2}{\hbar^2}.
\end{equation}
With $s=t/\hbar$, the integral becomes Gaussian:
\begin{align}
F&\simeq\frac1{2\pi}\int_{-\infty}^{\infty}ds\,
e^{i(E_0-E_R)s-E_RkTs^2}\nonumber\\
&=\frac{1}{\sqrt{4\pi E_RkT}}
\exp\left[-\frac{(E_R-E_0)^2}{4E_RkT}\right].
\label{classical}
\end{align}
The exponent is $-E_{\rm cap}/kT$. At 300 K the error in $\ln F$ is 0.042 for 10 meV phonons and 0.011 for 5 meV phonons at fixed $E_R$, a fall by the factor of four expected of a correction quadratic in $\hbar\omega$. At fixed $\hbar\omega/kT$ the error grows roughly in proportion to $E_R$, so a large relaxation energy makes the condition stricter.

At zero temperature no phonons can be absorbed, so the $k=0$ term alone survives:
\begin{equation}
F_0=\frac{e^{-S}S^p}{p!\,\hbar\omega}.
\end{equation}
For large $p$, Stirling's formula $\ln p!\simeq p\ln p-p$ gives the leading exponent
\begin{equation}
\ln(\hbar\omega F_0)\simeq
-\frac{E_R-E_0-E_0\ln(E_R/E_0)}{\hbar\omega}.
\label{tunnel}
\end{equation}
The rate is finite, so the lifetime saturates on cooling. A large relaxation energy and soft phonons make its limiting value enormous.

\section*{Numbers for a cold sample}

\textbf{Q.} How long does the photoconductivity last?

\textbf{A.} Choose $\hbar\omega=10$ meV, $V_0=0.10$ eV, $\Omega=0.045$ nm$^3$ and $n=10^{17}$ cm$^{-3}$, equal to the donor density. Then $S=130$, $p=10$, and
\begin{equation}
V=0.10\sqrt{10^{17}(0.045\times10^{-21})}\ {\rm eV}=0.21\ {\rm meV}.
\end{equation}
At 77 K, $E_{\rm cap}/kT\simeq42$. Equation~(\ref{classical}) gives a lifetime $\tau=1/W$ of $1.0\times10^9$ s. The quantum expression gives $1.1\times10^8$ s, about 3.5 years: tunnelling speeds capture by a factor of nine without destroying persistence.

The model lifetime is $2.8\times10^4$ s at 100 K, 1.6 s at 150 K and 65 $\mu$s at 300 K. The last figure is only a capture time, because thermal emission competes with capture at room temperature. It equals one day at 96 K. At 0 K it is about $10^{31}$ s, which means that this channel is negligible, not that a sample would last so long. Each capture removes two electrons from the conducting population, the donor's own and the captured one, so the initial decay time of the carrier density is $\tau/2$. Because $W\propto n$, the decay then slows: even identical centres follow $n(t)=n(0)/(1+2t/\tau)$, not an exponential.

An Arrhenius plot does not return $E_{\rm cap}$ directly. The prefactor in Eq.~(\ref{classical}) makes the classical slope $E_{\rm cap}-kT/2$, or 0.264 eV at 300 K; the quantum value is 0.261 eV. Both describe capture from the lowest band edge alone. At 77 K tunnelling lowers the slope to 0.23 eV.

\textbf{Q.} Is the relaxation really responsible, or would any trap of this depth behave so?

\textbf{A.} Keep $E_0$, coupling, density and phonon energy fixed, and reduce $E_R$ to 0.10 eV. Equation~(\ref{cap}) then gives no barrier, and the smoothed formula gives a lifetime of 0.23 ns at 77 K and 0.19 ns at 0 K. With so few phonons the lines can stay partly sharp; if $E_0$ fell between them, capture could take several nanoseconds.

Relaxation by itself is not enough; here it must far exceed the binding. In the smoothed formula $E_R=0.20$ eV still gives capture in 1.6 ns at 77 K, and a lifetime of one second needs $E_R\approx0.8$ eV. For $E_R=0.02$ eV, Eq.~(\ref{cap}) formally gives 0.08 eV, but $Q_x=-2$, outside the path between the minima. In the smoothed formula, multiphonon capture takes 0.14 $\mu$s at 77 K and 0.61 $\mu$s at 0 K. With so little relaxation the phonon lines can stay sharp, so these times are only rough. Such fast capture also depends on $E_0$ being as small as ten phonons; Eq.~(\ref{tunnel}) shows that a much deeper, weakly relaxed trap can also capture slowly, by a different route.

\textbf{Q.} If recapture is so slow, how did the electrons enter the DX centres when I cooled the sample?

\textbf{A.} They entered while it was warmer. Let $E_d$ be the shallow binding of $d^0$ at low carrier density and $\mu$ the chemical potential from the band edge. The statistical weights of $d^+$, $d^0$ and DX$^-$ are
\begin{equation}
1,\qquad 2e^{(\mu+E_d)/kT},\qquad
4e^{(2\mu+E_0+E_d)/kT}.
\end{equation}
The factor 2 counts spin; the factor 4 counts distortion directions of a spin-paired state. Neutrality requires $n+N_{\rm DX}=N_+$. When $n$ is small, $N_{\rm DX}\simeq N_+$, so the third weight equals one. With $n=N_ce^{\mu/kT}$, where $N_c$ is the effective band density of states,
\begin{equation}
n_{\rm dark}\simeq\frac{N_c}{2}e^{-(E_0+E_d)/(2kT)} .
\end{equation}
At 150 K, $N_c=2.3\times10^{17}$ cm$^{-3}$ and $E_d=8.3$ meV give $1.75\times10^{15}$ cm$^{-3}$; solving the full neutrality condition gives $1.72\times10^{15}$. The capture time at that density is 91 s, so cooling that is slow on this scale lets the centres fill. Emptying them all when cold yields $10^{17}$ cm$^{-3}$, 58 times the dark density at 150 K. Warming restores the dark state by making the barrier passable again.

\section*{How far to trust the lifetime}

\textbf{Q.} Which simplifications matter most?

\textbf{A.} At 77 K the important ones act through the exponent. With the other inputs fixed, 20 meV phonons shorten the lifetime to $5\times10^5$ s, and 36 meV phonons to 31 s; for the latter the smoothed formula gives roughly 90 s even at 0 K. A 5\% frequency spread moves the 20 meV figure to $3.5\times10^5$ s, because $E_0$ lies on the five-phonon line. These 36 meV figures are only rough, because $E_0$ then falls between widely spaced phonon lines and the result depends on how far real modes broaden them. For band-edge electrons and a 5\% spread they become 46 s and 260 s, and moving $E_0$ to 0.09 eV raises the 77 K value to about $10^4$ s. Within the smoothed model, with these values of $E_R$ and $E_0$, persistence needs soft modes as well as a barrier. Putting 10\% of $E_R$ into 36 meV modes speeds capture 4.6 times at 77 K and thousands of times at 10 K. The printed 10 K ratio compares modes with a 5\% frequency spread to the smoothed single-mode formula; it includes a factor of about 2 that arises because $E_0$ falls on the ten-phonon line, which stays sharp in the cold.

Making the DX curve 10\% softer, with its minimum fixed, lowers the barrier to 0.259 eV; through the exponential alone, this multiplies the classical lifetime by 0.065. Making it 10\% stiffer gives a corresponding factor of 12.5. Band filling, here mainly the thermal spread of the electrons above the band edge, speeds capture 2.9 times at 77 K. An upper valley at a rough 0.10 eV adds 0.4\% at 77 K if its coupling is equal; a much stronger coupling would change that conclusion. Its share grows on warming, and at 300 K it can exceed that of the lowest valley. The lowest valley alone, taken as parabolic, gives the trap level at $Q=0$ a half-width of 0.28 meV; nonparabolicity 1.2 eV above the edge would raise this roughly threefold. Upper valleys have a much larger density of states at that energy and can broaden it far more, so this is not the total broadening.

I also neglected shallow binding during capture. The rate treats every donor as neutral and every electron as free, although the same electrons cannot be both. For isolated donors, sharing them between the two roles at 77 K would slow capture about fivefold. Here, though, the density exceeds the estimated metallic threshold of $4\times10^{16}$ cm$^{-3}$, so the photoelectrons form a conducting donor band. This estimate ceases to apply as recapture lowers the density.

\textbf{Q.} Does this describe my real material?

\textbf{A.} The parameters are rough values for silicon in AlGaAs with about 30\% aluminium. Measured capture barriers there are roughly 0.2--0.3 eV and emission barriers roughly 0.4 eV, so the model is in the right regime. The coupling and the single phonon energy are model choices, and many device layers are doped nearer $10^{18}$ cm$^{-3}$. The factor $n$ in Eq.~(\ref{rate}) would then shorten the lifetime tenfold, and stronger band filling would shorten it further. Real alloys also break the assumption of identical centres, because the neighbouring aluminium atoms differ. Shifting $E_0$ by $+0.03$ or $-0.03$ eV changes the 77 K lifetime to $1.5\times10^7$ or $9\times10^8$ s, so a sample containing such a spread has a range of capture times, which stretches the already non-exponential decay further.

If the softer curve, the 36 meV admixture, band filling and the $+0.03$ eV shift acted together as independent factors, the 77 K lifetime would still be about 20 hours. That product is an illustration, not a lower bound. The 3.5-year figure is uncertain by orders of magnitude; the contrast with the capture within nanoseconds of the barrier-free control is far larger. The numerical output lists the model inputs.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Inputs: E0 0.10, E_R 1.30, V0 0.10 eV
Phonon 10 meV; density 1.0e+17 cm^-3
Cell 0.045 nm^3; mass 0.088 m_e; eps 12.0
Effective coupling V: 0.212 meV
Huang-Rhys S: 130; released phonons p: 10
Localized level above band at Q=0: 1.20 eV
Crossing Q: 0.4615 (DX minimum at 1)
Capture barrier: 0.2769 eV; numerical 0.2767
Emission barrier: 0.3769 eV; numerical 0.3767
Optical energy: 1.40 eV; overlap mean 1.4000
Optical wavelength: 886 nm
Lifetime at 77 K: 1.120e+08 s
Lifetime at 100 K: 2.795e+04 s
Lifetime at 150 K: 1.569e+00 s
Lifetime at 300 K: 6.512e-05 s
Lifetime at 77 K in days: 1296.2
log10(lifetime/s) at 0 K: 31.2
Classical lifetime at 77 K: 1.022e+09 s
Tunnelling speed-up at 77 K: 9.1
Apparent activation energy at 77 K: 0.2315 eV
Apparent activation energy at 150 K: 0.2584 eV
Apparent activation energy at 300 K: 0.2608 eV
Lifetime is 1 day at 96.2 K; 1 s at 153.5 K
Classical-limit log errors, 10 and 5 meV: 0.0418, 0.0105
Control E_R=0.10 eV: lifetime 77 K 2.31e-10 s, 0 K 1.86e-10 s
Control E_R=0.02 eV: lifetime 77 K 1.36e-07 s, 0 K 6.10e-07 s
Phonon 5 meV: lifetime 77 K 5.75e+08 s, log10 at 0 K 72.1
Phonon 20 meV: lifetime 77 K 5.06e+05 s, log10 at 0 K 10.9
Phonon 36 meV: lifetime 77 K 3.07e+01 s, log10 at 0 K 1.9
Frequency spread 5%: log-rate changes at 77 K 0.0050, 0.0030
Shallow binding 8.3 meV; radius 7.22 nm
Metallic threshold: 4.16e+16 cm^-3
Band effective density at 150 K: 2.32e+17 cm^-3
Dark density at 150 K: 1.72e+15; estimate 1.75e+15 cm^-3
Light/dark density ratio: 58.0
Capture time at dark density, 150 K: 91.0 s
Fermi energy: 8.93 meV
Band-filling speed-up, 77 and 10 K: 2.90, 4.89
Upper valley: gap 0.10 eV, mass 0.60 m_e
Its relative capture at 77 K, equal coupling: 3.66e-03
DX stiffness x0.9: barrier 0.2588 eV, classical lifetime factor 0.065
DX stiffness x1.1: barrier 0.2937 eV, classical lifetime factor 12.511
Alloy shift of E0 -0.03 eV: lifetime 77 K 9.13e+08 s
Alloy shift of E0 +0.03 eV: lifetime 77 K 1.46e+07 s
10% of E_R in 36 meV modes: speed-up 77 K 4.62, 10 K 7.96e+03
Resonance broadening at Q=0: 0.275 meV
\end{verbatim}
